# A Bound-Preserving Implicit Solver for Mean-Field Ion Hopping with Site Exclusion: a numerical check

```python
# Result under test: backward Euler for mean-field ion hopping with site exclusion
#   dn_i/dt = sum_j [ W(j->i) n_j (1-n_i) - W(i->j) n_i (1-n_j) ]
# has one solution in [0,1] for any time step, and repeated steps reach
#   n_i = 1/(1+exp(u_i-mu)),  u_i = site energy/kT,  mu fixed by the ion number.
# n: occupancies; right[i]: rate i -> i+1; left[i]: rate i+1 -> i.
# Inside the solver, time is counted in units of 1/(zero-field hop rate).
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import null_space, solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.special import expit, xlogy

rng = np.random.default_rng(4)


def hop_rates(u, prefactor=1.0):
    half = np.diff(u) / 2
    return prefactor * np.exp(-half), prefactor * np.exp(half)


def rate_of_change(n, right, left):
    flux = right * n[:-1] * (1 - n[1:]) - left * n[1:] * (1 - n[:-1])
    change = np.zeros_like(n)
    change[:-1] -= flux
    change[1:] += flux
    return change


def residual(n, old, dt, right, left):
    return n - old - dt * rate_of_change(n, right, left)


def newton_bands(n, dt, right, left):
    p = right * (1 - n[1:]) + left * n[1:]
    q = right * n[:-1] + left * (1 - n[:-1])
    bands = np.zeros((3, len(n)))
    bands[1] = 1.0
    bands[1, :-1] += dt * p
    bands[1, 1:] += dt * q
    bands[0, 1:] = -dt * q
    bands[2, :-1] = -dt * p
    return bands


def sweep(n, old, dt, right, left):
    gain = np.zeros_like(n)
    loss = np.zeros_like(n)
    gain[1:] += right * n[:-1]
    gain[:-1] += left * n[1:]
    loss[:-1] += right * (1 - n[1:])
    loss[1:] += left * (1 - n[:-1])
    return (old + dt * gain) / (1 + dt * (gain + loss))


def implicit_step(old, dt, right, left):
    """Return new occupancies, accepted Newton steps, fallback sweeps."""
    # The tolerance follows the rounding error of dt * flux.
    tol = 1e-14 * len(old) * (1 + dt * (right.max() + left.max()))
    n, best, newtons, sweeps = old.copy(), np.inf, 0, 0
    for _ in range(40000):
        res = residual(n, old, dt, right, left)
        size = np.abs(res).sum()
        if size <= tol:
            return n, newtons, sweeps
        best = min(best, size)
        trial = n - solve_banded((1, 1), newton_bands(n, dt, right, left), res)
        if trial.min() >= 0 and trial.max() <= 1 and np.abs(
                residual(trial, old, dt, right, left)).sum() <= best / 2:
            n, newtons = trial, newtons + 1
        else:
            n, sweeps = sweep(n, old, dt, right, left), sweeps + 1
    raise RuntimeError("implicit step did not converge")


def equilibrate(n, right, left):
    dt = 0.5
    for _ in range(40):
        n = implicit_step(n, dt, right, left)[0]
        dt = min(2 * dt, 1000.0)
    return n


def fermi(u, number):
    mu = brentq(lambda m: expit(m - u).sum() - number,
                u.min() - 50, u.max() + 50, xtol=1e-13)
    return expit(mu - u), mu


def free_energy(n, u):
    return np.sum(n * u + xlogy(n, n) + xlogy(1 - n, 1 - n))


def fixed_number_occupancy(u, copies, number):
    """Exact occupancies of equal channels sharing copies*number ions."""
    total = copies * number
    p = fermi(np.tile(u, copies), total)[0]
    result = []
    for i in range(len(u)):
        dist = np.array([1.0])
        for q in np.delete(p, i):
            dist = np.convolve(dist, [1 - q, q])
        filled, empty = p[i] * dist[total - 1], (1 - p[i]) * dist[total]
        result.append(filled / (filled + empty))
    return np.array(result)


# ---------- tests of the solver on disordered chains ----------
worst_random = 0.0
for _ in range(5):
    u_r = rng.uniform(-2, 2, 12)
    r_r, l_r = hop_rates(u_r, rng.uniform(0.3, 3, 11))
    start = rng.random(12)
    # Newton matrix against finite differences of the residual
    bands = newton_bands(start, 0.7, r_r, l_r)
    matrix = (np.diag(bands[1]) + np.diag(bands[0, 1:], 1)
              + np.diag(bands[2, :-1], -1))
    numeric = np.array([(residual(start + e, start, 0.7, r_r, l_r)
                         - residual(start - e, start, 0.7, r_r, l_r)) / 2e-4
                        for e in 1e-4 * np.eye(12)]).T
    assert np.allclose(matrix, numeric, atol=1e-8)
    # the residual bounds the error
    for _ in range(100):
        a, b = rng.random(12), rng.random(12)
        gap = (residual(a, start, 5.0, r_r, l_r)
               - residual(b, start, 5.0, r_r, l_r))
        assert np.abs(a - b).sum() <= np.abs(gap).sum() + 1e-12
    # sweeps from empty and full rise and fall to the solver's answer
    low, high = np.zeros(12), np.ones(12)
    for _ in range(3000):
        new_low = sweep(low, start, 2.0, r_r, l_r)
        new_high = sweep(high, start, 2.0, r_r, l_r)
        assert np.all(new_low >= low - 1e-13)
        assert np.all(new_high <= high + 1e-13)
        low, high = new_low, new_high
    solved = implicit_step(start, 2.0, r_r, l_r)[0]
    assert np.abs(low - solved).max() < 1e-9
    assert np.abs(high - solved).max() < 1e-9
    # free energy falls and ions are conserved for short and long steps
    for dt in (0.1, 3.0, 100.0):
        new = implicit_step(start, dt, r_r, l_r)[0]
        assert free_energy(new, u_r) < free_energy(start, u_r)
        assert abs(new.sum() - start.sum()) < 1e-8
    final = equilibrate(start, r_r, l_r)
    worst_random = max(worst_random,
                       np.abs(final - fermi(u_r, start.sum())[0]).max())
assert worst_random < 1e-7

# Fermi law against an explicit sum over all states open to a reservoir
u_g, mu_g = rng.uniform(-2, 2, 10), 0.4
states = (np.arange(1024)[:, None] >> np.arange(10)) & 1
weight = np.exp(states @ (mu_g - u_g))
assert np.allclose(weight @ states / weight.sum(), expit(mu_g - u_g))

# ---------- worked example: rough HfO2-like vacancy channel ----------
sites, ions, charge = 20, 6, 2
spacing_nm, field_MV_cm, temperature = 0.25, 1.0, 600.0
barrier_eV, attempt_Hz, permittivity = 1.0, 1e13, 20.0
breakdown_MV_cm = 5.0
k_eV = const.k / const.e
kT = k_eV * temperature
step_eV = charge * field_MV_cm * 0.1 * spacing_nm   # 1 MV/cm = 0.1 V/nm
u = np.arange(sites) * step_eV / kT                 # site 1 is at the cathode
right, left = hop_rates(u)
hop_rate = attempt_Hz * np.exp(-barrier_eV / kT)
block = np.zeros(sites)
block[-ions:] = 1.0
equilibrium, mu = fermi(u, ions)
final = equilibrate(block, right, left)
fermi_error = np.abs(final - equilibrium).max()
assert fermi_error < 1e-7 and abs(final.sum() - ions) < 1e-7

# explicit Euler: a step sure to stay in the box, and a step of 1 that leaves it
explicit_limit = 1 / (2 * max(right.max(), left.max()))
for _ in range(300):
    n = rng.integers(0, 2, sites).astype(float)
    n = n + explicit_limit * rate_of_change(n, right, left)
    assert n.min() > -1e-12 and n.max() < 1 + 1e-12
explicit = block + rate_of_change(block, right, left)
assert explicit.max() > 1 and explicit.min() < 0
giant, giant_newtons, giant_sweeps = implicit_step(block, 100.0, right, left)
assert abs(giant.sum() - ions) < 1e-8

# same rates without blocking
free_hop = np.zeros((sites, sites))
for i in range(sites - 1):
    free_hop[i, i] -= right[i]
    free_hop[i + 1, i] += right[i]
    free_hop[i + 1, i + 1] -= left[i]
    free_hop[i, i + 1] += left[i]
kernel = null_space(free_hop)
assert kernel.shape[1] == 1
boltzmann = ions * kernel[:, 0] / kernel[:, 0].sum()
assert np.allclose(boltzmann, ions * np.exp(-u) / np.exp(-u).sum(), atol=1e-8)
assert boltzmann[0] > 1

# transient, with first-order convergence in the time step
times = (5, 20, 40)
reference = solve_ivp(lambda t, n: rate_of_change(n, right, left), (0, 20),
                      block, method="LSODA", rtol=1e-10, atol=1e-12).y[:, -1]
n = block.copy()
for _ in range(200):
    n = implicit_step(n, 0.1, right, left)[0]
error_coarse = np.abs(n - reference).max()
n, snapshots, settle = block.copy(), {}, None
for count in range(1, 8001):
    n = implicit_step(n, 0.05, right, left)[0]
    if count % 20 == 0 and count // 20 in times:
        snapshots[count // 20] = n.copy()
    if settle is None and np.abs(n - equilibrium).max() < 0.01:
        settle = count * 0.05
    if settle is not None and len(snapshots) == len(times):
        break
assert settle is not None
error_fine = np.abs(snapshots[20] - reference).max()
assert 1.8 < error_coarse / error_fine < 2.2

# exact master equation on every configuration
chosen = np.array(list(combinations(range(sites), ions)))
occ = np.zeros((len(chosen), sites))
np.put_along_axis(occ, chosen, 1.0, axis=1)
codes = (occ @ 2.0 ** np.arange(sites)).astype(np.int64)
order = np.argsort(codes)
occ, codes = occ[order], codes[order]
rows, cols, vals = [], [], []
for i in range(sites - 1):
    for a, b, shift, rate in ((i, i + 1, 2 ** i, right[i]),
                              (i + 1, i, -2 ** i, left[i])):
        src = np.nonzero((occ[:, a] == 1) & (occ[:, b] == 0))[0]
        dst = np.searchsorted(codes, codes[src] + shift)
        rows += [dst, src]
        cols += [src, src]
        vals += [np.full(len(src), rate), np.full(len(src), -rate)]
generator = coo_matrix((np.concatenate(vals),
                        (np.concatenate(rows), np.concatenate(cols))),
                       shape=(len(codes), len(codes))).tocsr()
prob = np.all(occ == block, axis=1).astype(float)
assert np.allclose(occ.T @ (generator @ prob),
                   rate_of_change(block, right, left))
exact, previous = {}, 0
for t in times:
    prob = expm_multiply(generator * float(t - previous), prob)
    exact[t], previous = occ.T @ prob, t
    assert abs(prob.sum() - 1) < 1e-8
assert np.abs(exact[20] - snapshots[20]).max() > 10 * error_fine


def ensemble_occupancy(energy_kT):
    w = np.exp(-(energy_kT - energy_kT.min()))
    w /= w.sum()
    return occ.T @ w, w


canonical, w_eq = ensemble_occupancy(occ @ u)
assert np.abs(generator @ w_eq).max() < 1e-12
assert np.allclose(canonical, fixed_number_occupancy(u, 1, ions), atol=1e-9)
shift_1 = np.abs(canonical - equilibrium).max()
shift_4 = np.abs(fixed_number_occupancy(u, 4, ions) - equilibrium).max()
shift_8 = np.abs(fixed_number_occupancy(u, 8, ions) - equilibrium).max()
assert 1.7 < shift_4 / shift_8 < 2.3

# ---------- sizes of neglected effects ----------
length_nm = sites * spacing_nm
x = (np.arange(sites) + 0.5) * spacing_nm
coulomb = charge**2 * const.e / (4 * np.pi * const.epsilon_0
                                 * permittivity) * 1e9   # eV nm


def electrode_green(xa, xb, images=1000):
    """Ion pair energy in eV between grounded plates, bare self term removed."""
    k = 2 * length_nm * np.arange(-images, images + 1)[:, None, None]
    direct = np.abs(xa[:, None] - xb[None, :] + k)
    direct[direct < 1e-12] = np.inf
    mirror = np.abs(xa[:, None] + xb[None, :] + k)
    return coulomb * (1 / direct - 1 / mirror).sum(axis=0)


plates = electrode_green(np.array([0.0, length_nm]), x)
assert np.abs(plates).max() < 1e-3   # remainder of the cut image series
pair = electrode_green(x, x)
assert np.abs(pair - electrode_green(x, x, 500)).max() < 1e-5
self_image = np.diag(pair) / 2
np.fill_diagonal(pair, 0.0)
interaction = occ @ self_image + 0.5 * np.sum((occ @ pair) * occ, axis=1)
repelled = {s: ensemble_occupancy(occ @ u + s * interaction / kT)[0]
            for s in (1.0, 0.1, 0.01)}

# anode end 10 % hotter: each hop is activated at its own site's temperature
local_kT = kT * np.linspace(1.0, 1.1, sites)
right_h = np.exp(barrier_eV / kT - (barrier_eV + step_eV / 2) / local_kT[:-1])
left_h = np.exp(barrier_eV / kT - (barrier_eV - step_eV / 2) / local_kT[1:])
heated = equilibrate(block, right_h, left_h)
odds = heated / (1 - heated)
assert np.allclose(odds[1:] / odds[:-1], right_h / left_h, rtol=1e-3)
quantum = 1 + (const.h * attempt_Hz / (const.k * temperature))**2 / 24
cold_rate = attempt_Hz * np.exp(-barrier_eV / (k_eV * 300.0))

# ---------- printed results ----------
print(f"sites {sites}, ions {ions}, ion charge {charge} e")
print(f"site spacing {spacing_nm} nm, film thickness {length_nm:.2f} nm")
print(f"field {field_MV_cm} MV/cm, temperature {temperature:.0f} K")
print(f"barrier {barrier_eV} eV, attempt frequency {attempt_Hz:.1e} Hz")
print(f"relative permittivity (rough) {permittivity:.0f}")
print(f"kT {kT:.5f} eV, energy step per site {step_eV:.4f} eV")
print(f"energy step / kT {step_eV / kT:.4f}")
print(f"zero-field hop rate {hop_rate:.4e} 1/s")
print(f"zero-field hop time {1e6 / hop_rate:.3f} us")
print(f"rates to cathode, anode {left[0]:.4f}, {right[0]:.4f} hop rates")
print(f"chemical potential above site 1: {mu:.4f} kT = {mu * kT:.4f} eV")
print(f"edge width 0.9 to 0.1: "
      f"{2 * np.log(9) * kT / step_eV * spacing_nm:.3f} nm")
print("site: solver, Fermi, exact fixed number, no exclusion")
for i in (0, 3, 5, 6, 8, 11):
    print(f"  {i + 1:2d}: {final[i]:.5f} {equilibrium[i]:.5f} "
          f"{canonical[i]:.5f} {boltzmann[i]:.5f}")
print(f"largest solver - Fermi difference, example {fermi_error:.1e}")
print(f"same, five disordered chains {worst_random:.1e}")
print(f"explicit Euler safe step {explicit_limit:.4f} hop times")
print(f"explicit Euler, step of 1 hop time: min {explicit.min():.4f}, "
      f"max {explicit.max():.4f}")
print(f"implicit step of 100 hop times: min {giant.min():.2e}, "
      f"max {giant.max():.5f}")
print(f"  Newton steps {giant_newtons}, sweeps {giant_sweeps}")
print("time (hop times): ions on sites 1-6 mean-field, exact; max diff")
for t in times:
    print(f"  {t:2d}: {snapshots[t][:6].sum():.4f} {exact[t][:6].sum():.4f}"
          f" {np.abs(snapshots[t] - exact[t]).max():.4f}")
print(f"equilibrium ions on sites 1-6: {equilibrium[:6].sum():.4f}")
print(f"time-step error at 20 hop times: step 0.1 {error_coarse:.2e}, "
      f"step 0.05 {error_fine:.2e}")
print(f"settling to within 0.01: {settle:.2f} hop times = "
      f"{1e3 * settle / hop_rate:.3f} ms")
print(f"configurations in exact master equation {len(codes)}")
print(f"fixed-number shift, 1, 4, 8 channels: {shift_1:.4f}, "
      f"{shift_4:.4f}, {shift_8:.4f}")
print(f"bare repulsion at one spacing {coulomb / spacing_nm:.4f} eV = "
      f"{coulomb / spacing_nm / kT:.1f} kT")
print(f"image energy at site 1 {self_image[0]:.4f} eV")
print("Coulomb strength: max occupancy change, ions on sites 1-6")
for s, profile in repelled.items():
    print(f"  {s:.2f}: {np.abs(profile - canonical).max():.4f} "
          f"{profile[:6].sum():.4f}")
print(f"anode {0.1 * temperature:.0f} K hotter: max occupancy change "
      f"{np.abs(heated - equilibrium).max():.4f}")
print(f"quantum (Wigner) factor on hop rate {quantum:.4f}")
print(f"field / rough breakdown field of {breakdown_MV_cm:.0f} MV/cm: "
      f"{field_MV_cm / breakdown_MV_cm:.2f}")
print(f"zero-field hop time at 300 K {1 / cold_rate:.3e} s")
print("OK")
```

Printed output:

```
sites 20, ions 6, ion charge 2 e
site spacing 0.25 nm, film thickness 5.00 nm
field 1.0 MV/cm, temperature 600 K
barrier 1.0 eV, attempt frequency 1.0e+13 Hz
relative permittivity (rough) 20
kT 0.05170 eV, energy step per site 0.0500 eV
energy step / kT 0.9670
zero-field hop rate 3.9845e+04 1/s
zero-field hop time 25.097 us
rates to cathode, anode 1.6218, 0.6166 hop rates
chemical potential above site 1: 5.3158 kT = 0.2748 eV
edge width 0.9 to 0.1: 1.136 nm
site: solver, Fermi, exact fixed number, no exclusion
   1: 0.99511 0.99511 0.99698 3.71877
   4: 0.91794 0.91794 0.94612 0.20439
   6: 0.61789 0.61789 0.67144 0.02955
   7: 0.38073 0.38073 0.32757 0.01123
   9: 0.08162 0.08162 0.05367 0.00162
  12: 0.00486 0.00486 0.00301 0.00009
largest solver - Fermi difference, example 1.8e-15
same, five disordered chains 2.6e-12
explicit Euler safe step 0.3083 hop times
explicit Euler, step of 1 hop time: min -0.6218, max 1.6218
implicit step of 100 hop times: min 1.65e-02, max 0.97336
  Newton steps 5, sweeps 54
time (hop times): ions on sites 1-6 mean-field, exact; max diff
   5: 0.1637 0.1954 0.0734
  20: 3.2091 3.5506 0.0813
  40: 5.2453 5.4099 0.0566
equilibrium ions on sites 1-6: 5.2950
time-step error at 20 hop times: step 0.1 1.54e-03, step 0.05 7.75e-04
settling to within 0.01: 41.70 hop times = 1.047 ms
configurations in exact master equation 38760
fixed-number shift, 1, 4, 8 channels: 0.0536, 0.0122, 0.0060
bare repulsion at one spacing 1.1520 eV = 22.3 kT
image energy at site 1 -0.5760 eV
Coulomb strength: max occupancy change, ions on sites 1-6
  1.00: 0.9998 2.8756
  0.10: 0.2832 4.7576
  0.01: 0.0315 5.3799
anode 60 K hotter: max occupancy change 0.0155
quantum (Wigner) factor on hop rate 1.0267
field / rough breakdown field of 5 MV/cm: 0.20
zero-field hop time at 300 K 6.299e+03 s
OK
```
